# Frozen Donor Correlations and Remote Coulomb Scattering in a Modulation-Doped Channel: a numerical check

```python
# Result under test: charges in a plane, in equilibrium at T0 and then frozen, have
#   S(q) = <|rho_q|^2>/N = q/(q+q0),   q0 = n e^2/(2 eps k T0),
# in linear Debye-Huckel theory. Extensions under test:
#   screening by an electron gas at distance s:  q0 -> q0*F(q),
#       F = 1 - exp(-2 q s) q_s/(q+q_s)
#   charges hopping on random donors, fraction f ionized, X = (1-f) q0 F/q:
#       S = f/(1+X)^2 + (1-f)/(1+X)
# and the mobility of a degenerate two-dimensional gas limited by these charges.
# Symbols: n areal density, s spacer to the gas centre, kF Fermi wave number,
# q_tf Thomas-Fermi wave number, q_s its value at T0, Gamma plasma coupling.
# Internal units: nm, eV, s.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

pi = np.pi
e = const.e
kB = const.k / e
hbar = const.hbar / e
eps_r, mass_ratio = 12.9, 0.067
mass = mass_ratio * const.m_e
n = 3.0e11 * 1e-14
n_donor = 1.0e12 * 1e-14
fraction = n / n_donor
s = 40.0
T0 = 100.0
T_use = 4.0
n_background = 1.0e14 * 1e-21

coulomb = e / (2 * const.epsilon_0 * eps_r) * 1e9     # e^2/(2 eps), eV nm
h2m = const.hbar**2 / (mass * e) * 1e18               # hbar^2/m, eV nm^2
dos = 1 / (pi * h2m)
kF = np.sqrt(2 * pi * n)
EF = h2m * kF**2 / 2
q_tf = coulomb * dos


def plasma_q0(temperature):
    return n * coulomb / (kB * temperature)


def gas_screening(temperature):
    return q_tf * (1 - np.exp(-EF / (kB * temperature)))


def gas_factor(q, spacer, q_s):
    return 1 - np.exp(-2 * q * spacer) * q_s / (q + q_s)


def structure(load, f=0.0):
    """load = n*v_effective/(k T0); f = ionized fraction of the donors."""
    X = (1 - f) * load
    return f / (1 + X)**2 + (1 - f) / (1 + X)


q0 = plasma_q0(T0)
q_s = gas_screening(T0)
bjerrum = coulomb / (2 * pi * kB * T0)
Gamma = bjerrum * np.sqrt(pi * n)

# ---- Electrostatics: finite-difference Poisson equation with a screening sheet


def poisson_sheet(q, spacer, q_sheet, step=0.1, margin=500.0):
    size = int(round((2 * margin + spacer) / step)) + 1
    source = int(round(margin / step))
    sheet = source + int(round(spacer / step))
    bands = np.zeros((3, size))
    bands[0, 1:] = 1 / step**2
    bands[2, :-1] = 1 / step**2
    bands[1] = -2 / step**2 - q**2
    bands[1, sheet] -= 2 * q_sheet / step
    rhs = np.zeros(size)
    rhs[source] = -2 * coulomb / step
    phi = solve_banded((1, 1), bands, rhs)
    return phi[source], phi[sheet]


for q_test in (0.03, 0.08):
    for sheet_value in (0.0, q_s):
        at_donor, at_gas = poisson_sheet(q_test, s, sheet_value)
        want_donor = coulomb / q_test * gas_factor(q_test, s, sheet_value) \
            if sheet_value > 0 else coulomb / q_test
        want_gas = coulomb * np.exp(-q_test * s) / (q_test + sheet_value)
        assert abs(at_donor / want_donor - 1) < 1e-3
        assert abs(at_gas / want_gas - 1) < 1e-3

# ---- Screening wave number of the warm gas from its density of electrons


def gas_density(mu):
    kT = kB * T0
    return quad(lambda E: dos / (1 + np.exp((E - mu) / kT)), 0, mu + 45 * kT,
                epsabs=0, epsrel=1e-11)[0]


mu0 = kB * T0 * np.log(np.expm1(EF / (kB * T0)))
d_mu = 1e-5
assert abs(gas_density(mu0) / n - 1) < 1e-8
slope = (gas_density(mu0 + d_mu) - gas_density(mu0 - d_mu)) / (2 * d_mu)
assert abs(coulomb * slope / q_s - 1) < 1e-5

# ---- Monte Carlo simulation of the interacting charges in a periodic square
GRID, IONS, COPIES = 128, 100, 250
MODES = [(1, 0), (0, 1), (1, 1), (1, -1), (2, 0), (0, 2),
         (2, 1), (2, -1), (1, 2), (1, -2)]
mode_size = np.array([np.hypot(a, b) for a, b in MODES])


def simulate(coupling, sites, seed, warmup=12, samples=24):
    """sites=0: charges move anywhere; otherwise they hop on random donors."""
    rng = np.random.default_rng(seed)
    m = np.fft.fftfreq(GRID, 1 / GRID)
    size = np.hypot(m[:, None], m[None, :])
    size[0, 0] = np.inf
    pair = np.fft.ifft2(1 / size).real * GRID**2
    pair *= coupling / np.sqrt(pi * IONS)             # energy / (k T0)
    table = np.tile(pair, (2, 2)).ravel()
    width = 2 * GRID
    centre = GRID * width + GRID
    total = sites if sites else IONS
    code = rng.integers(0, GRID, (COPIES, total)) * width \
        + rng.integers(0, GRID, (COPIES, total))
    rows = np.arange(COPIES)
    wave = np.exp(-2j * pi * np.arange(GRID) / GRID)
    result = np.zeros((COPIES, len(MODES)))
    for block in range(warmup // 2 + samples):
        for _ in range(2 * IONS):
            k = rng.integers(0, IONS, COPIES)
            old = code[rows, k]
            if sites:
                j = rng.integers(IONS, total, COPIES)
                new = code[rows, j]
            else:
                new = rng.integers(0, GRID, COPIES) * width \
                    + rng.integers(0, GRID, COPIES)
            ions = code[:, :IONS]
            e_new = table.take(ions - (new - centre)[:, None]).sum(1) \
                - table[old - new + centre]
            e_old = table.take(ions - (old - centre)[:, None]).sum(1) \
                - table[centre]
            accept = rng.random(COPIES) < np.exp(np.minimum(0, e_old - e_new))
            code[rows, k] = np.where(accept, new, old)
            if sites:
                code[rows, j] = np.where(accept, old, new)
        if block >= warmup // 2:
            x, y = code[:, :IONS] // width, code[:, :IONS] % width
            for i, (a, b) in enumerate(MODES):
                rho = wave[(a * x + b * y) % GRID].sum(1)
                result[:, i] += np.abs(rho)**2 / IONS / samples
    return result


def mode_load(coupling):
    return coupling * np.sqrt(IONS / pi) / mode_size


def lowest(result):
    per_copy = result[:, :2].mean(1)
    return per_copy.mean(), per_copy.std(ddof=1) / np.sqrt(COPIES)


weak = 0.1
weak_free = simulate(weak, 0, 1)
ratio_free = np.mean(weak_free.mean(0) / structure(mode_load(weak)))
assert abs(ratio_free - 1) < 0.06       # noise plus terms of second order
f_test = 0.8
weak_hop = simulate(weak, int(round(IONS / f_test)), 2)
ratio_hop = np.mean(weak_hop.mean(0) / structure(mode_load(weak), f_test))
ratio_hop_plain = np.mean(weak_hop.mean(0) / structure(mode_load(weak)))
assert abs(ratio_hop - 1) < 0.07        # noise of 250 donor arrangements
assert ratio_hop_plain > 1.10           # the plain factor must fail here

box = np.sqrt(IONS / n)
q_box = 2 * pi / box
real_free, real_free_err = lowest(simulate(Gamma, 0, 3))
real_hop, real_hop_err = lowest(simulate(Gamma, int(round(IONS / fraction)), 4))
dh_free = structure(q0 / q_box)
dh_hop = structure(q0 / q_box, fraction)
assert abs(real_free / dh_free - 1) < 0.20   # coupling is not weak here
assert abs(real_hop / dh_hop - 1) < 0.30

# ---- Momentum relaxation of the degenerate gas


def remote_squared(q, spacer):
    return (coulomb * np.exp(-q * spacer) / (q + q_tf))**2


def relaxation_rate(weight, reach=np.inf):
    top = 2 * np.arcsin(min(1.0, reach / (2 * kF)))

    def integrand(theta):
        return 2 * np.sin(theta / 2)**2 * weight(2 * kF * np.sin(theta / 2))
    value = quad(integrand, 0, top, epsabs=0, epsrel=1e-8, limit=300)[0]
    return n * value / (pi * h2m * hbar)


def mobility(rate):
    return e / (mass * rate) * 1e4


def plain(q):
    return q / (q + q0)


def with_gas(q, spacer=s, f=0.0):
    return structure(q0 * gas_factor(q, spacer, q_s) / q, f)


rate_random = relaxation_rate(lambda q: remote_squared(q, s))
rate_plain = relaxation_rate(lambda q: remote_squared(q, s) * plain(q))
rate_gas = relaxation_rate(lambda q: remote_squared(q, s) * with_gas(q))
rate_full = relaxation_rate(
    lambda q: remote_squared(q, s) * with_gas(q, s, fraction))
q_typical = relaxation_rate(
    lambda q: q * remote_squared(q, s) * plain(q)) / rate_plain

# Golden rule as a sum over final states with a narrow Gaussian energy shell
dk, shell = 0.0004, 0.0012
axis = np.arange(-kF - 0.008, kF + 0.008, dk)
kx, ky = np.meshgrid(axis, axis, indexing="ij")
k_final = np.hypot(kx, ky) + 1e-12
q_grid = np.hypot(kx - kF, ky) + 1e-12
width_E = h2m * kF * shell
delta = np.exp(-0.5 * ((h2m * k_final**2 / 2 - EF) / width_E)**2) \
    / (np.sqrt(2 * pi) * width_E)
common = 2 * pi / hbar * n * remote_squared(q_grid, s) \
    * (1 - kx / k_final) * delta * dk**2 / (4 * pi**2)
assert abs(common.sum() / rate_random - 1) < 0.01
assert abs((common * plain(q_grid)).sum() / rate_plain - 1) < 0.01

# Thick-spacer laws against full quadrature
far = 4000.0
far_random = relaxation_rate(lambda q: remote_squared(q, far), 20 / far)
far_plain = relaxation_rate(
    lambda q: remote_squared(q, far) * plain(q), 20 / far)
far_gas = relaxation_rate(
    lambda q: remote_squared(q, far) * with_gas(q, far), 20 / far)
law_random = pi * h2m * n / (8 * hbar * kF**3 * far**3)
assert abs(far_random / law_random - 1) < 0.015
assert abs(far_random / far_plain / (2 * q0 * far / 3) - 1) < 0.01
assert abs(far_gas / far_plain / (pi**4 / 90) - 1) < 0.01

# Long-wavelength limits: finite with the gas, linear in q without it
S_zero = 1 / (1 + q0 * (2 * s + 1 / q_s))
assert abs(with_gas(1e-6) / S_zero - 1) < 1e-3
assert abs(structure(q0 / 1e-6, fraction) / (1e-6 / q0) - 1) < 1e-3

# ---- Finite thickness: Fang-Howard density b^3 z^2 exp(-b z)/2
b = (12 * mass * e**2 * (11 / 32) * n * 1e18
     / (const.epsilon_0 * eps_r * const.hbar**2))**(1 / 3) * 1e-9


def thick_screen(q):
    t = q / b
    return (8 + 9 * t + 3 * t**2) / (8 * (1 + t)**3)


z = np.linspace(0, 25 / b, 1001)
dz = z[1] - z[0]
density = b**3 * z**2 * np.exp(-b * z) / 2
q_test = 0.05
double_sum = density @ np.exp(-q_test * abs(z[:, None] - z)) @ density * dz**2
assert abs(double_sum / thick_screen(q_test) - 1) < 1e-3
overlap = np.sum(density * np.exp(-q_test * z)) * dz
assert abs(overlap * (1 + q_test / b)**3 - 1) < 1e-3


def thick_squared(q):
    form = np.exp(-q * (s - 3 / b)) / (1 + q / b)**3
    return (coulomb * form / (q + q_tf * thick_screen(q)))**2


thick_random = relaxation_rate(thick_squared)
thick_plain = relaxation_rate(lambda q: thick_squared(q) * plain(q))

# ---- Other neglected effects
T_high = 150.0
q0_high = plasma_q0(T_high)
rate_high = relaxation_rate(
    lambda q: remote_squared(q, s) * q / (q + q0_high))
rate_back = relaxation_rate(
    lambda q: n_background / n * remote_squared(q, 0.0) / q)


def rms_potential(S):
    return np.sqrt(n / (2 * pi) * quad(
        lambda q: q * remote_squared(q, s) * S(q), 0, 1.0,
        epsabs=0, epsrel=1e-8, limit=200)[0])


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("relative permittivity", eps_r)
show("effective mass / electron mass", mass_ratio)
show("gas density = charged donor density", n * 1e14, "cm^-2")
show("total donor density", n_donor * 1e14, "cm^-2")
show("ionized fraction f", fraction)
show("spacer to gas centre s", s, "nm")
show("freezing temperature T0", T0, "K")
show("thermal energy k T0", kB * T0 * 1e3, "meV")
show("e^2/(2 eps)", coulomb, "eV nm")
show("plasma wave number q0", q0, "nm^-1")
show("screening length 1/q0", 1 / q0, "nm")
show("product q0 s", q0 * s)
show("Fermi wave number kF", kF, "nm^-1")
show("Fermi energy", EF * 1e3, "meV")
show("Thomas-Fermi wave number, cold gas", q_tf, "nm^-1")
show("gas screening wave number at T0", q_s, "nm^-1")
show("mean q in correlated scattering", q_typical, "nm^-1")
show("plain S at that q", plain(q_typical))
show("S with gas screening at that q", with_gas(q_typical))
show("S(0) with gas screening", S_zero)
show("mobility, random donors", mobility(rate_random), "cm2/Vs")
show("mobility, plain S", mobility(rate_plain), "cm2/Vs")
show("gain, plain S", rate_random / rate_plain)
show("gain, thick-spacer law 2 q0 s/3", 2 * q0 * s / 3)
show("mobility, S with gas screening", mobility(rate_gas), "cm2/Vs")
show("rate ratio gas-screened S / plain S", rate_gas / rate_plain)
show("thick-spacer limit of that ratio", pi**4 / 90)
show("mobility, gas screening and f", mobility(rate_full), "cm2/Vs")
show("gain, gas screening and f", rate_random / rate_full)
show("weak test coupling Gamma", weak)
show("weak free plasma, simulated S / formula", ratio_free)
show("ionized fraction in weak hopping test", f_test)
show("weak hopping, simulated S / formula with f", ratio_hop)
show("weak hopping, simulated S / plain formula", ratio_hop_plain)
show("example coupling Gamma", Gamma)
show("lowest simulated q", q_box, "nm^-1")
print(f"example free plasma, simulated S: {real_free:.4f} +- {real_free_err:.4f}")
show("example free plasma, formula S", dh_free)
print(f"example hopping, simulated S: {real_hop:.4f} +- {real_hop_err:.4f}")
show("example hopping, formula S with f", dh_hop)
show("mean depth of thick gas 3/b", 3 / b, "nm")
show("thick gas, mobility, random donors", mobility(thick_random), "cm2/Vs")
show("thick gas, mobility, plain S", mobility(thick_plain), "cm2/Vs")
show("thick gas, gain", thick_random / thick_plain)
show("higher freezing temperature", T_high, "K")
show("gain at higher freezing temperature", rate_random / rate_high)
show("background impurity density", n_background * 1e21, "cm^-3")
show("mobility, background alone", mobility(rate_back), "cm2/Vs")
show("mobility, background + random donors",
     mobility(rate_back + rate_random), "cm2/Vs")
show("mobility, background + plain S",
     mobility(rate_back + rate_plain), "cm2/Vs")
show("rms potential, random donors",
     rms_potential(lambda q: 1.0) * 1e3, "meV")
show("rms potential, plain S", rms_potential(plain) * 1e3, "meV")
show("temperature of use", T_use, "K")
show("k T / Fermi energy in use", kB * T_use / EF)
print("all good")
```

Running it gives:

```
relative permittivity: 12.9
effective mass / electron mass: 0.067
gas density = charged donor density: 3e+11 cm^-2
total donor density: 1e+12 cm^-2
ionized fraction f: 0.3
spacer to gas centre s: 40 nm
freezing temperature T0: 100 K
thermal energy k T0: 8.617 meV
e^2/(2 eps): 0.7014 eV nm
plasma wave number q0: 0.2442 nm^-1
screening length 1/q0: 4.096 nm
product q0 s: 9.767
Fermi wave number kF: 0.1373 nm^-1
Fermi energy: 10.72 meV
Thomas-Fermi wave number, cold gas: 0.1963 nm^-1
gas screening wave number at T0: 0.1397 nm^-1
mean q in correlated scattering: 0.04416 nm^-1
plain S at that q: 0.1532
S with gas screening at that q: 0.1561
S(0) with gas screening: 0.04488
mobility, random donors: 2.929e+06 cm2/Vs
mobility, plain S: 2.469e+07 cm2/Vs
gain, plain S: 8.427
gain, thick-spacer law 2 q0 s/3: 6.511
mobility, S with gas screening: 2.277e+07 cm2/Vs
rate ratio gas-screened S / plain S: 1.084
thick-spacer limit of that ratio: 1.082
mobility, gas screening and f: 2.232e+07 cm2/Vs
gain, gas screening and f: 7.621
weak test coupling Gamma: 0.1
weak free plasma, simulated S / formula: 1.025
ionized fraction in weak hopping test: 0.8
weak hopping, simulated S / formula with f: 0.9952
weak hopping, simulated S / plain formula: 1.188
example coupling Gamma: 1.258
lowest simulated q: 0.03441 nm^-1
example free plasma, simulated S: 0.1360 +- 0.0012
example free plasma, formula S: 0.1235
example hopping, simulated S: 0.1409 +- 0.0015
example hopping, formula S with f: 0.1257
mean depth of thick gas 3/b: 12.09 nm
thick gas, mobility, random donors: 1.847e+06 cm2/Vs
thick gas, mobility, plain S: 1.389e+07 cm2/Vs
thick gas, gain: 7.519
higher freezing temperature: 150 K
gain at higher freezing temperature: 6.03
background impurity density: 1e+14 cm^-3
mobility, background alone: 1.333e+07 cm2/Vs
mobility, background + random donors: 2.402e+06 cm2/Vs
mobility, background + plain S: 8.657e+06 cm2/Vs
rms potential, random donors: 0.8731 meV
rms potential, plain S: 0.2491 meV
temperature of use: 4 K
k T / Fermi energy in use: 0.03216
all good
```
